# Chemical-Potential Drops Across a Growing Line Compound: a program that tests the result

```python
"""
Result under test: chemical-potential drops across a growing line compound.
x = atomic fraction of B (here Si; A is Ni), g = free energy per atom.
Compound b lies between neighbours a and c, with xa < xb < xc.
dG = gb - (lever-rule mixture of ga and gc), per atom of b formed, negative.
R = (xc-xa)/((xb-xa)(xc-xb))
drop of A = xb*R*(-dG), falling from the a side to the c side
drop of B = (1-xb)*R*(-dG), falling from the c side to the a side
Energies in eV per atom. Material inputs are rough typical values.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import linprog, brentq


def geometry(xa, xb, xc):
    return (xc - xa) / ((xb - xa) * (xc - xb))


def drops(a, b, c):
    """Derived formula; each phase is (x, g). Returns dG, drop A, drop B."""
    (xa, ga), (xb, gb), (xc, gc) = a, b, c
    dG = gb - ((xc - xb) * ga + (xb - xa) * gc) / (xc - xa)
    S = -dG * geometry(xa, xb, xc)
    return dG, xb * S, (1 - xb) * S


def stability_problem(objective, b, others):
    """No other phase may be supersaturated while b is in equilibrium."""
    return linprog(objective,
                   A_ub=[[1 - x, x] for x, g in others],
                   b_ub=[g for x, g in others],
                   A_eq=[[1 - b[0], b[0]]], b_eq=[b[1]],
                   bounds=[(None, None), (None, None)], method="highs")


def window(b, others):
    """Widths of the allowed ranges of mu_A and mu_B, from the definition."""
    widths = []
    for i in range(2):
        e = np.zeros(2)
        e[i] = 1.0
        low = stability_problem(e, b, others)
        high = stability_problem(-e, b, others)
        assert low.success and high.success
        widths.append(high.x[i] - low.x[i])
    return widths


rng = np.random.default_rng(4)

# Random phases: stability window, atom balance and dissipated free energy.
worst_window = worst_balance = worst_energy = 0.0
for trial in range(40):
    xa, xb, xc = rng.uniform([0.0, 0.35, 0.65], [0.3, 0.6, 1.0])
    ga, gc = rng.uniform(-1, 1, 2)
    line = ((xc - xb) * ga + (xb - xa) * gc) / (xc - xa)
    gb = line - rng.uniform(0.05, 0.5)
    a, b, c = (xa, ga), (xb, gb), (xc, gc)
    dG, dA, dB = drops(a, b, c)
    wA, wB = window(b, [a, c])
    worst_window = max(worst_window, abs(wA - dA), abs(wB - dB))
    unstable = stability_problem([0, 0], (xb, line + 0.05), [a, c])
    assert unstable.status == 2
    # unknowns: a used, c used, b made at a side, b made at c side, jA, jB
    share = rng.uniform(0, 1)
    M = np.array([
        [1 - xa, 0, -(1 - xb), 0, -1, 0],
        [xa, 0, -xb, 0, 0, 1],
        [0, 1 - xc, 0, -(1 - xb), 1, 0],
        [0, xc, 0, -xb, 0, -1],
        [0, 0, 1, 1, 0, 0],
        [0, 0, 0, 0, 1 - share, -share]])
    used_a, used_c, _, _, jA, jB = np.linalg.solve(M, [0, 0, 0, 0, 1, 0])
    released = used_a * ga + used_c * gc - gb
    worst_energy = max(worst_energy, abs(jA * wA + jB * wB - released))
    worst_balance = max(worst_balance, abs(
        xb * jA + (1 - xb) * jB - 1 / geometry(xa, xb, xc)))
assert worst_window < 1e-6
assert worst_energy < 1e-6
assert worst_balance < 1e-10

# Nearer stable neighbours must narrow the drop (random convex sequences).
for trial in range(40):
    xs = (np.arange(5) + rng.uniform(0.1, 0.9, 5)) / 5
    p = [(x, np.exp(2 * x) - 3 * x) for x in xs]
    assert drops(p[1], p[2], p[3])[1] < drops(p[0], p[2], p[4])[1]

# Worked example: rough formation free energies, eV per atom.
T = 623.0
kT = const.k * T / const.e
to_kJ = const.e * const.N_A / 1000
Ni, Si = (0.0, 0.0), (1.0, 0.0)
Ni3Si, Ni2Si = (1 / 4, -0.385), (1 / 3, -0.48)
NiSi, NiSi2 = (1 / 2, -0.44), (2 / 3, -0.30)
alone = drops(Ni, Ni2Si, Si)
first = drops(Ni, Ni2Si, NiSi)
second = drops(Ni2Si, NiSi, Si)
third = drops(NiSi, NiSi2, Si)
second_with_third = drops(Ni2Si, NiSi, NiSi2)

# Windows with every phase of the stack present, not only the neighbours.
stack = [Ni, Ni2Si, NiSi, Si]
for phase, result in ((Ni2Si, first), (NiSi, second)):
    others = [q for q in stack if q != phase]
    assert np.allclose(window(phase, others), result[1:], atol=1e-6)


def contact(p, q):
    """mu_A and mu_B where two line phases coexist."""
    return np.linalg.solve([[1 - p[0], p[0]], [1 - q[0], q[0]]],
                           [p[1], q[1]])


ends = contact(Ni, Ni2Si) - contact(NiSi, Si)
total_Ni, total_Si = first[1] + second[1], first[2] + second[2]
assert abs(total_Ni - ends[0]) < 1e-12
assert abs(total_Si + ends[1]) < 1e-12

# Compound of finite width: common tangents to a parabolic free energy.
R1 = geometry(Ni[0], Ni2Si[0], NiSi[0])
R2 = geometry(Ni2Si[0], NiSi[0], Si[0])


def finite_width(a, b, c, width):
    s1 = (b[1] - a[1]) / (b[0] - a[0])
    s2 = (c[1] - b[1]) / (c[0] - b[0])
    mid, K = (s1 + s2) / 2, (s2 - s1) / width

    def g(x):
        return b[1] + mid * (x - b[0]) + K * (x - b[0])**2 / 2

    def slope(x):
        return mid + K * (x - b[0])

    edges = [brentq(lambda x: g(x) + slope(x) * (n[0] - x) - n[1],
                    a[0], c[0], xtol=1e-15) for n in (a, c)]
    mu = [g(x) - x * slope(x) for x in edges]
    return edges[1] - edges[0], mu[0] - mu[1]


for a, b, c, R, ref in ((Ni, Ni2Si, NiSi, R1, first[1]),
                        (Ni2Si, NiSi, Si, R2, second[1])):
    w, d = finite_width(a, b, c, 0.001)
    assert abs((d / ref - 1) / (R * w / 8) - 1) < 0.05
width1, drop_width1 = finite_width(Ni, Ni2Si, NiSi, 0.01)
width2, drop_width2 = finite_width(Ni2Si, NiSi, Si, 0.01)

# Si dissolved in Ni: regular solution matched to an assumed solubility
# in equilibrium with Ni2Si, not with Ni3Si.
x_sat = 0.08


def total_G(nA, nB, w):
    n = nA + nB
    return kT * (nA * np.log(nA / n) + nB * np.log(nB / n)) + w * nA * nB / n


def mu_solution(x, w, h=1e-5):
    return ((total_G(1 - x + h, x, w) - total_G(1 - x - h, x, w)) / (2 * h),
            (total_G(1 - x, x + h, w) - total_G(1 - x, x - h, w)) / (2 * h))


def mismatch(w):
    mA, mB = mu_solution(x_sat, w)
    return (1 - Ni2Si[0]) * mA + Ni2Si[0] * mB - Ni2Si[1]


w_sol = brentq(mismatch, -5, 0)
mu_sat = mu_solution(x_sat, w_sol)
far = contact(Ni2Si, NiSi)
saturated = (x_sat, total_G(1 - x_sat, x_sat, w_sol))
with_solution = drops(saturated, Ni2Si, NiSi)
assert abs(with_solution[1] - (mu_sat[0] - far[0])) < 1e-7
assert abs(with_solution[2] - (far[1] - mu_sat[1])) < 1e-7
assert abs(with_solution[1] - first[1]) > 1e-3

# Sizes of neglected effects on the Ni drop.
# Stress enters only through the stored elastic energy.
thickness, hop = 50.0, 0.25          # nm
volume = 0.012e-27                   # m^3 per atom
stress, modulus = 1e9, 200e9         # Pa
gamma, radius = 0.5, 50e-9           # J/m^2, m
entropy_kB, energy_error = 0.2, 0.02
interface_length = 5.0               # nm of equivalent layer resistance
shifts = {
    "entropy": entropy_kB * kT,
    "energy error": energy_error,
    "stress": stress**2 / modulus * volume / const.e,
    "curvature": 2 * gamma * volume / radius / const.e}


def change(a, b, c, shift):
    return drops(a, (b[0], b[1] + shift), c)[1] - drops(a, b, c)[1]


with_Ni3Si = drops(Ni3Si, Ni2Si, NiSi)
assert drops(Ni, Ni3Si, Ni2Si)[0] < 0
lost_part = interface_length / (thickness + interface_length)

print(f"Largest window error, random cases: {worst_window:.1e} eV")
print(f"Largest energy-balance error: {worst_energy:.1e} eV")
print(f"Temperature: {T:.0f} K; kT: {kT:.4f} eV")
for name, p in (("Ni3Si", Ni3Si), ("Ni2Si", Ni2Si),
                ("NiSi", NiSi), ("NiSi2", NiSi2)):
    print(f"Input {name}: x_Si {p[0]:.4f}, g {p[1]:.3f} eV/atom")
for name, r in (("Ni2Si alone between Ni and Si", alone),
                ("Ni2Si between Ni and NiSi", first),
                ("NiSi between Ni2Si and Si", second),
                ("NiSi2 between NiSi and Si", third),
                ("NiSi between Ni2Si and NiSi2", second_with_third)):
    print(f"{name}: dG {r[0]:.4f} eV/atom,")
    print(f"   drop Ni {r[1]:.4f} eV, drop Si {r[2]:.4f} eV")
print(f"R: Ni2Si layer {R1:.3f}, NiSi layer {R2:.3f}")
print(f"Stack total: Ni {total_Ni:.4f} eV, Si {total_Si:.4f} eV")
print(f"Ni2Si layer: Ni {first[1]*to_kJ:.1f}, "
      f"Si {first[2]*to_kJ:.1f} kJ/mol")
print(f"NiSi layer: Ni {second[1]*to_kJ:.1f}, "
      f"Si {second[2]*to_kJ:.1f} kJ/mol")
print("Ni atoms crossing per atom formed, one layer growing, only Ni mobile: "
      f"Ni2Si {1/(R1*Ni2Si[0]):.4f}, NiSi {1/(R2*NiSi[0]):.4f}")
print(f"Layer thickness: {thickness:.0f} nm; hop length: {hop:.2f} nm")
print(f"Mean Ni gradient: Ni2Si {1000*first[1]/thickness:.2f}, "
      f"NiSi {1000*second[1]/thickness:.2f} meV/nm")
print("Mean bias per hop over kT, Ni in Ni2Si: "
      f"{first[1]/thickness*hop/kT:.4f}")
print(f"Inputs: entropy {entropy_kB:.1f} kB/atom, "
      f"energy error {energy_error:.2f} eV/atom")
print(f"Inputs: stress {stress/1e9:.0f} GPa, "
      f"biaxial modulus {modulus/1e9:.0f} GPa")
print(f"Inputs: interface energy {gamma:.1f} J/m2, "
      f"radius {radius*1e9:.0f} nm, volume {volume*1e27:.3f} nm3/atom")
for name, s in shifts.items():
    print(f"Effect of {name}: g shift {1000*s:.2f} meV/atom,")
    print("   Ni drop changes, neighbours fixed: "
          f"Ni2Si {1000*change(Ni, Ni2Si, NiSi, s):.1f} meV, "
          f"NiSi {1000*change(Ni2Si, NiSi, Si, s):.1f} meV")
print(f"Si in Ni: solubility {x_sat:.2f}, "
      f"fitted interaction {w_sol:.3f} eV")
print(f"   Ni drop in Ni2Si becomes {with_solution[1]:.4f} eV")
print(f"Range {width1:.4f} in Ni2Si only: Ni drop {drop_width1:.4f} eV")
print(f"Range {width2:.4f} in NiSi only: Ni drop {drop_width2:.4f} eV")
print("Ni3Si layer added: Ni drop in Ni2Si "
      f"{with_Ni3Si[1]:.4f} eV")
print(f"Interface resistance equal to {interface_length:.0f} nm: "
      f"takes {100*lost_part:.1f} % of the drop (one layer, constant mobility)")
print("verified")
```

It prints:

```
Largest window error, random cases: 2.0e-15 eV
Largest energy-balance error: 4.4e-16 eV
Temperature: 623 K; kT: 0.0537 eV
Input Ni3Si: x_Si 0.2500, g -0.385 eV/atom
Input Ni2Si: x_Si 0.3333, g -0.480 eV/atom
Input NiSi: x_Si 0.5000, g -0.440 eV/atom
Input NiSi2: x_Si 0.6667, g -0.300 eV/atom
Ni2Si alone between Ni and Si: dG -0.4800 eV/atom,
   drop Ni 0.7200 eV, drop Si 1.4400 eV
Ni2Si between Ni and NiSi: dG -0.1867 eV/atom,
   drop Ni 0.5600 eV, drop Si 1.1200 eV
NiSi between Ni2Si and Si: dG -0.0800 eV/atom,
   drop Ni 0.3200 eV, drop Si 0.3200 eV
NiSi2 between NiSi and Si: dG -0.0067 eV/atom,
   drop Ni 0.0400 eV, drop Si 0.0200 eV
NiSi between Ni2Si and NiSi2: dG -0.0500 eV/atom,
   drop Ni 0.3000 eV, drop Si 0.3000 eV
R: Ni2Si layer 9.000, NiSi layer 8.000
Stack total: Ni 0.8800 eV, Si 1.4400 eV
Ni2Si layer: Ni 54.0, Si 108.1 kJ/mol
NiSi layer: Ni 30.9, Si 30.9 kJ/mol
Ni atoms crossing per atom formed, one layer growing, only Ni mobile: Ni2Si 0.3333, NiSi 0.2500
Layer thickness: 50 nm; hop length: 0.25 nm
Mean Ni gradient: Ni2Si 11.20, NiSi 6.40 meV/nm
Mean bias per hop over kT, Ni in Ni2Si: 0.0522
Inputs: entropy 0.2 kB/atom, energy error 0.02 eV/atom
Inputs: stress 1 GPa, biaxial modulus 200 GPa
Inputs: interface energy 0.5 J/m2, radius 50 nm, volume 0.012 nm3/atom
Effect of entropy: g shift 10.74 meV/atom,
   Ni drop changes, neighbours fixed: Ni2Si -32.2 meV, NiSi -42.9 meV
Effect of energy error: g shift 20.00 meV/atom,
   Ni drop changes, neighbours fixed: Ni2Si -60.0 meV, NiSi -80.0 meV
Effect of stress: g shift 0.37 meV/atom,
   Ni drop changes, neighbours fixed: Ni2Si -1.1 meV, NiSi -1.5 meV
Effect of curvature: g shift 1.50 meV/atom,
   Ni drop changes, neighbours fixed: Ni2Si -4.5 meV, NiSi -6.0 meV
Si in Ni: solubility 0.08, fitted interaction -1.508 eV
   Ni drop in Ni2Si becomes 0.5459 eV
Range 0.0101 in Ni2Si only: Ni drop 0.5665 eV
Range 0.0101 in NiSi only: Ni drop 0.3233 eV
Ni3Si layer added: Ni drop in Ni2Si 0.4600 eV
Interface resistance equal to 5 nm: takes 9.1 % of the drop (one layer, constant mobility)
verified
```
